## Solution key: coupling ratios and stored charge of a UV EPROM cell

**Data.** A model cell has a gate oxide of $t_g=$ 30 nm and a polyoxide of $t_p=$ 40 nm, each with standard uncertainty $\sigma_t=$ 1 nm. The polyoxide capacitor has area $A_p=$ 8 µm². The readings below were made for the exercise and rounded to 0.01 V. Here $v$ is the control-gate voltage of the cell, and $u$ is the gate voltage at which an otherwise identical transistor with contacted floating gate carries the same drain current at the same $V_D$. Source and body are at 0 V.

| Reading | State | Current | $V_D$ (V) | $u$ (V) | $v$ (V) |
|---|---|---|---|---|---|
| A | erased | low | 1 | 1.20 | 1.95 |
| B | erased | high | 1 | 2.40 | 4.02 |
| C | erased | low | 5 | 1.14 | 1.36 |
| P | programmed | low | 1 | 1.20 | 8.15 |

Each distinct $u$ and $v$ has an independent standard uncertainty $\sigma=$ 0.01 V; $V_D$ and $A_p$ are taken as error-free.

**Premises.** Capacitances are constant, and equal current at equal $V_D$ means equal floating-gate voltage. Both oxides form parallel-plate capacitors with an assumed relative permittivity $\varepsilon_r=$ 3.9.

**(a) Charge balance [2 marks].** The isolated gate holds $Q=\sum_i C_i(V_{FG}-V_i)$, with $i$ = G (control gate), D, S, B. With $C_T=\sum_i C_i$ and $a_i=C_i/C_T$, so that $\sum_i a_i=1$,

$$V_{FG}=\sum_i a_iV_i+\frac{Q}{C_T}.$$

Each erased reading therefore obeys $u=a_Gv+a_DV_D+q$, where $q=Q/C_T$.

**(b) Inversion [3 marks].** Subtracting readings gives

$$a_G=\frac{u_B-u_A}{v_B-v_A},\qquad a_D=\frac{u_C-u_A-a_G(v_C-v_A)}{D},\qquad D=V_{D,C}-V_{D,A},$$

and $q=u_A-a_Gv_A-a_DV_{D,A}$.

**(c) Errors [4 marks].** To first order, $e_k=\delta u_k-a_G\,\delta v_k$ satisfies $e_k=v_k\,\delta a_G+V_{D,k}\,\delta a_D+\delta q$. The $e_k$ are independent, with variance $s^2=\sigma^2(1+a_G^2)$. Let $\Delta v=v_B-v_A$ and $r=(v_C-v_A)/\Delta v$. Solving for the parameter errors gives

$$\sigma_{a_G}=\frac{\sqrt2\,s}{\Delta v},\qquad \sigma_{a_D}=\frac{s}{D}\sqrt{1+r^2+(1-r)^2},\qquad \sigma_q=s\sqrt{w_A^2+w_B^2+w_C^2},$$

with $w_B=-v_A/\Delta v+rV_{D,A}/D$, $w_C=-V_{D,A}/D$ and $w_A=1-w_B-w_C$.

- $a_G=$ 0.580 ± 0.008
- $a_D=$ 0.071 ± 0.005
- $q=$ -0.001 ± 0.029 V

The erased charge agrees with zero within one standard uncertainty.

**(d) Programmed charge [3 marks].** Define threshold as the control-gate voltage at the low current and $V_{D,A}$. Readings A and P share $V_{FG}$, so $a_G\Delta V_T+\Delta Q/C_T=0$ and

$$\Delta V_T=-\frac{\Delta Q}{a_GC_T}=-\frac{\Delta Q}{C_G},\qquad C_G=\frac{\varepsilon_r\varepsilon_0A_p}{t_p}.$$

The shift $v_P-v_A=$ 6.20 V and $C_G=$ 6.91 × 10⁻¹⁵ F give $\Delta Q=$ −4.28 × 10⁻¹⁴ C, or 2.67 × 10⁵ added electrons. To first order,

$$\left(\frac{\sigma_{\Delta Q}}{\Delta Q}\right)^2=\frac{2\sigma^2}{(\Delta V_T)^2}+\frac{\sigma_t^2}{t_p^2},$$

so $\sigma_{\Delta Q}=$ 1.1 × 10⁻¹⁵ C. The thickness term is the larger.

**(e) Gate-oxide area [3 marks].** If all source, drain and body coupling passes through the gate oxide, $C_T-C_G=\varepsilon_r\varepsilon_0A_g/t_g$. Hence

$$A_g=A_p\frac{t_g}{t_p}\,\frac{1-a_G}{a_G},\qquad \left(\frac{\sigma_{A_g}}{A_g}\right)^2=\frac{\sigma_{a_G}^2}{a_G^2(1-a_G)^2}+\frac{\sigma_t^2}{t_g^2}+\frac{\sigma_t^2}{t_p^2},$$

for independent thickness errors. The result is $A_g=$ 4.35 ± 0.23 µm².